# The quasiparticle equation and the bounds on its pole strength: verification in Python

```python
# Result under test: at a real, nondegenerate pole eps of the one-particle
# Green's function G at which Sigma is regular,
#   [h + Sigma(eps)] u = eps u,   residue of G = Z u u^T,
#   Z = 1 / (1 - u^T Sigma'(eps) u),   0 < Z <= 1.
# h: one-electron matrix, Sigma: self-energy from the Dyson equation,
# u: normalized orbital, Z: pole strength, prime: derivative in energy.
# Model: two-site Hubbard model with two electrons; energies in eV.
import numpy as np
from scipy.constants import e as joule_per_ev
from scipy.linalg import null_space
from scipy.optimize import brentq

SITE_2, HOPPING, REPULSION = 1.0, 1.0, 4.0
h = np.array([[0.0, -HOPPING], [-HOPPING, SITE_2]])

# Fermion annihilators; mode order: site 1 up, site 2 up, site 1 down, site 2 down
lower = np.array([[0.0, 1.0], [0.0, 0.0]])
parity = np.diag([1.0, -1.0])
c = []
for mode in range(4):
    op = np.eye(1)
    for k in range(4):
        factor = parity if k < mode else lower if k == mode else np.eye(2)
        op = np.kron(op, factor)
    c.append(op)
n = [op.T @ op for op in c]
n_up = np.rint(np.diag(n[0] + n[1])).astype(int)
n_down = np.rint(np.diag(n[2] + n[3])).astype(int)


def sector(up, down):
    return np.where((n_up == up) & (n_down == down))[0]


def solve_model(repulsion):
    """Ground state, neighbouring sectors, pole energies and amplitudes."""
    H = repulsion * (n[0] @ n[2] + n[1] @ n[3])
    for p in range(2):
        for q in range(2):
            H = H + h[p, q] * (c[p].T @ c[q] + c[p + 2].T @ c[q + 2])
    two = np.where(n_up + n_down == 2)[0]
    levels = np.linalg.eigvalsh(H[np.ix_(two, two)])
    assert levels[1] - levels[0] > 1e-3  # nondegenerate ground state
    s0 = sector(1, 1)
    energies, vectors = np.linalg.eigh(H[np.ix_(s0, s0)])
    assert abs(energies[0] - levels[0]) < 1e-10
    ground = np.zeros(16)
    ground[s0] = vectors[:, 0]
    plus, minus = sector(2, 1), sector(0, 1)
    m = {"E0": energies[0],
         "Hp": H[np.ix_(plus, plus)], "Hm": H[np.ix_(minus, minus)],
         "added": np.array([(c[p].T @ ground)[plus] for p in range(2)]).T,
         "removed": np.array([(c[p] @ ground)[minus] for p in range(2)]).T,
         "n_down": np.array([ground @ n[2] @ ground, ground @ n[3] @ ground])}
    ep, vp = np.linalg.eigh(m["Hp"])
    em, vm = np.linalg.eigh(m["Hm"])
    m["Ep"], m["Em"] = ep, em
    poles = np.concatenate([m["E0"] - em, ep - m["E0"]])
    F = np.hstack([m["removed"].T @ vm, m["added"].T @ vp])
    order = np.argsort(poles)
    m["poles"], m["F"] = poles[order], F[:, order]
    m["homo"] = int(np.argmin(abs(m["poles"] - (m["E0"] - em[0]))))
    return m


def green(m, z):
    """G from its definition with many-body resolvents (no eigenvectors)."""
    one = np.eye(2)
    add = m["added"].T @ np.linalg.solve((z + m["E0"]) * one - m["Hp"], m["added"])
    rem = m["removed"].T @ np.linalg.solve((z - m["E0"]) * one + m["Hm"], m["removed"])
    return add + rem.T


def sigma(m, z):
    """Self-energy defined by the Dyson equation."""
    return z * np.eye(2) - h - np.linalg.inv(green(m, z))


def circle(function, centre, radius=0.05, points=16):
    """Value, derivative and residue at centre from Cauchy integrals."""
    phase = np.exp(2j * np.pi * (np.arange(points) + 0.5) / points)
    values = np.array([function(centre + radius * w) for w in phase])
    w = phase[:, None, None]
    return (values.mean(axis=0), (values / (radius * w)).mean(axis=0),
            (values * radius * w).mean(axis=0))


model = solve_model(REPULSION)
poles, F = model["poles"], model["F"]

# Completeness and the Lehmann form against the resolvent definition
assert np.allclose(F @ F.T, np.eye(2), atol=1e-11)
for z in (0.3 + 0.7j, 5.0 - 0.4j, -2.0 + 1.1j):
    assert np.allclose((F / (z - poles)) @ F.T, green(model, z), atol=1e-10)

# Block form of the self-energy from the completed unitary matrix
W = np.vstack([F, null_space(F).T])
M = W @ np.diag(poles) @ W.T
D, rotation = np.linalg.eigh(M[2:, 2:])
A, V = M[:2, :2], M[:2, 2:] @ rotation
for z in (0.3 + 0.7j, 5.0 - 0.4j, -2.0 + 1.1j):
    assert np.allclose(A - h + (V / (z - D)) @ V.T, sigma(model, z), atol=1e-9)
static = A - h
assert np.allclose(static, REPULSION * np.diag(model["n_down"]), atol=1e-10)

# Slope of the Dyson self-energy is never positive at real energies
largest_slope = -np.inf
for E in np.linspace(-8, 13, 211):
    if np.min(abs(E - D)) > 0.15:
        slope = circle(lambda z: sigma(model, z), E)[1].real
        largest_slope = max(largest_slope, np.linalg.eigvalsh(slope)[-1])
assert largest_slope < 1e-8


# Root search for the quasiparticle equation, interval by interval
def mismatch(E, branch):
    value = circle(lambda z: sigma(model, z), E)[0].real
    return E - np.linalg.eigvalsh(h + value)[branch]


roots = []
edges = [D[0] - 15, D[0], D[1], D[1] + 15]
for left, right in zip(edges[:-1], edges[1:]):
    a, b = left + 0.15, right - 0.15
    for branch in range(2):
        if mismatch(a, branch) * mismatch(b, branch) < 0:
            roots.append((brentq(mismatch, a, b, args=(branch,), xtol=1e-12), branch))
roots.sort()
assert len(roots) == len(poles)
assert np.allclose([r[0] for r in roots], poles, atol=1e-8)

# Three independent values of the pole strength at each root
table = []
for s, (E, branch) in enumerate(roots):
    value, slope, _ = circle(lambda z: sigma(model, z), E)
    u = np.linalg.eigh(h + value.real)[1][:, branch]
    u = u * np.sign(u[0])
    projected = u @ slope.real @ u
    Z = 1 / (1 - projected)
    residue = circle(lambda z: green(model, z), E)[2].real
    weight = F[:, s] @ F[:, s]
    assert np.allclose(residue, Z * np.outer(u, u), atol=1e-7)
    assert abs(Z - weight) < 1e-7
    assert 0 < Z < 1
    hidden = V.T @ F[:, s] / (E - D)
    assert abs(hidden @ hidden - (1 - Z)) < 1e-7
    table.append((E, u, projected, Z, np.trace(residue), weight,
                  value.real, slope.real, hidden @ hidden))
assert abs(sum(row[3] for row in table) - 2) < 1e-7

# Dependence on the repulsion, with the uncorrelated limit Z = 1
trend = []
for repulsion in (0.0, 2.0, 4.0, 6.0):
    m = solve_model(repulsion)
    f = m["F"][:, m["homo"]]
    weight = f @ f
    u = f / np.sqrt(weight)
    slope = circle(lambda z: sigma(m, z), m["poles"][m["homo"]])[1].real
    Z = 1 / (1 - u @ slope @ u)
    assert abs(Z - weight) < 1e-6
    trend.append((repulsion, m["poles"][m["homo"]], Z))
assert abs(trend[0][2] - 1) < 1e-9
assert all(x[2] > y[2] for x, y in zip(trend[:-1], trend[1:]))

# Broadened self-energy: the real slope turns positive and the bound fails
homo = table[model["homo"]]
width = 0.5
broad = circle(lambda z: sigma(model, z), D[1] + 1j * width)[1]
broad_slope = (homo[1] @ broad @ homo[1]).real
broad_factor = 1 / (1 - broad_slope)
assert broad_slope > 0 and not 0 <= broad_factor <= 1

print(f"site energies: {h[0, 0]:.1f}, {h[1, 1]:.1f} eV; hopping {HOPPING:.1f} eV; "
      f"repulsion {REPULSION:.1f} eV")
print(f"ground energy, 2 electrons: {model['E0']:.5f} eV")
print("energies, 1 electron (eV):", np.round(model["Em"], 5))
print("energies, 3 electrons (eV):", np.round(model["Ep"], 5))
print("down-spin occupations, sites 1 and 2:", np.round(model["n_down"], 5))
print("static self-energy, diagonal (eV):", np.round(np.diag(static), 5))
print("poles of self-energy (eV):", np.round(D, 5))
print(f"largest slope eigenvalue found on grid: {largest_slope:.5f}")
print("root (eV) | slope u.Sigma'.u | Z slope | Z contour | Z amplitude")
for row in table:
    print(f"{row[0]:9.5f} | {row[2]:9.5f} | {row[3]:.5f} | {row[4]:.5f} | {row[5]:.5f}")
print(f"sum of all Z: {sum(row[3] for row in table):.5f}")
print("highest removal state in detail:")
print(f"energy: {homo[0]:.5f} eV = {homo[0] * joule_per_ev:.5e} J")
print("orbital u:", np.round(homo[1], 5))
for name, matrix in (("Sigma (eV)", homo[6]), ("Sigma' (no unit)", homo[7])):
    print(f"{name}: 11 {matrix[0, 0]:.5f}, 12 {matrix[0, 1]:.5f}, 22 {matrix[1, 1]:.5f}")
print(f"Z: {homo[3]:.5f}; hidden weight: {homo[8]:.5f}")
print("repulsion (eV) | highest removal energy (eV) | Z")
for repulsion, energy, Z in trend:
    print(f"{repulsion:.1f} | {energy:.5f} | {Z:.5f}")
print(f"broadened self-energy: E = {D[1]:.5f} eV, width = {width:.1f} eV")
print(f"real slope there: {broad_slope:.5f}; 1/(1 - slope): {broad_factor:.5f}")
print("checks complete")
```

Printed output:

```
site energies: 0.0, 1.0 eV; hopping 1.0 eV; repulsion 4.0 eV
ground energy, 2 electrons: 0.14048 eV
energies, 1 electron (eV): [-0.61803  1.61803]
energies, 3 electrons (eV): [4.38197 6.61803]
down-spin occupations, sites 1 and 2: [0.53187 0.46813]
static self-energy, diagonal (eV): [2.12748 1.87252]
poles of self-energy (eV): [-0.6221  5.6221]
largest slope eigenvalue found on grid: -0.02147
root (eV) | slope u.Sigma'.u | Z slope | Z contour | Z amplitude
 -1.47756 |  -5.11954 | 0.16341 | 0.16341 | 0.16341
  0.75851 |  -0.19533 | 0.83659 | 0.83659 | 0.83659
  4.24149 |  -0.19533 | 0.83659 | 0.83659 | 0.83659
  6.47756 |  -5.11954 | 0.16341 | 0.16341 | 0.16341
sum of all Z: 2.00000
highest removal state in detail:
energy: 0.75851 eV = 1.21527e-19 J
orbital u: [0.68425 0.72925]
Sigma (eV): 11 3.70968, 12 -1.76908, 22 2.35673
Sigma' (no unit): 11 -1.41399, 12 0.91764, 22 -0.84445
Z: 0.83659; hidden weight: 0.16341
repulsion (eV) | highest removal energy (eV) | Z
0.0 | -0.61803 | 1.00000
2.0 | 0.29463 | 0.94045
4.0 | 0.75851 | 0.83659
6.0 | 0.99955 | 0.75784
broadened self-energy: E = 5.62210 eV, width = 0.5 eV
real slope there: 15.71039; 1/(1 - slope): -0.06798
checks complete
```
